# First-Subband Scattering When a Second Subband Opens in a Film

## Problem

Electrons of isotropic, parabolic mass $m$ are confined to a film $0<z<L$ by impenetrable walls. The potential between the walls is flat apart from a weak static disorder $V(\mathbf r)$, which does not act on spin. The disorder has zero mean and no spatial correlation:

$$
\langle V(\mathbf r)\rangle=0,\qquad
\langle V(\mathbf r)V(\mathbf r')\rangle=\gamma\,\delta(\mathbf r-\mathbf r').
$$

The brackets denote an average over disorder. The strength $\gamma$ has dimension energy squared times volume and is the same throughout the film.

An electron starts in the first subband with total energy $E$, measured from the flat film bottom. At fixed $L$ and $\gamma$, by what factor does its scattering rate change when $E$ passes the bottom of the second subband? What happens to the low-temperature mobility when the Fermi energy passes the same point? Work to lowest order in the disorder, then examine a 20 nm In$_{0.53}$Ga$_{0.47}$As film in which alloy disorder supplies $V$.

## A first estimate by scaling

A squared matrix element is a disorder strength divided by the volume over which the wavefunctions extend. For a film of area $A$ it is of order $\gamma/(AL)$. The number of final states per unit energy in one two-dimensional subband is of order $Am/\hbar^2$. The golden rule multiplies these and divides by $\hbar$, so one open subband contributes

$$
\frac1\tau\sim\frac{m\gamma}{\hbar^3L}.
$$

The two-dimensional density of states does not depend on energy. A newly opened subband therefore contributes its full share from its edge upward. If each final subband counts equally, the rate passes from one share to two, and the estimated factor is 2. Scaling cannot tell whether a transition within a subband and one between subbands have equal strength. That is decided by the shapes of the wavefunctions.

## Exact solution of the golden-rule problem

**States.** With periodic boundary conditions in the plane, the states without disorder are

$$
\psi_{n\mathbf k}=\frac{e^{i\mathbf k\cdot\boldsymbol\rho}}{\sqrt A}\,\phi_n(z),
\qquad \phi_n(z)=\sqrt{\frac2L}\sin\frac{n\pi z}{L},
$$

$$
E_n(\mathbf k)=E_n+\frac{\hbar^2k^2}{2m},\qquad
E_n=\frac{\hbar^2\pi^2n^2}{2mL^2}.
$$

**Matrix element.** Let $\mathbf q=\mathbf k'-\mathbf k$. Since the modes are real,

$$
M_{mn}(\mathbf q)=\frac1A\int d^3r\,
e^{-i\mathbf q\cdot\boldsymbol\rho}\phi_m(z)\phi_n(z)V(\mathbf r).
$$

Multiplying by the complex conjugate gives two position integrals. The average sets the two positions equal, so the phases cancel:

$$
\begin{aligned}
\langle|M_{mn}|^2\rangle
&=\frac{\gamma}{A^2}\int d^2\rho\int_0^Ldz\,\phi_m^2\phi_n^2\\
&=\frac{\gamma}{A}I_{mn},\qquad
I_{mn}=\int_0^L\phi_m^2\phi_n^2\,dz.
\end{aligned}
$$

Squared modes appear because potentials at different heights are independent: their contributions add as variances, not as amplitudes. The orthogonality of $\phi_1$ and $\phi_2$ does not suppress the transition. The result is also independent of $\mathbf q$, so all directions of the final momentum are equally likely.

**Overlap.** Put $\theta=\pi z/L$. From $2\sin^2 n\theta=1-\cos2n\theta$,

$$
\phi_n^2=\frac{1-\cos2n\theta}{L}.
$$

The product of two densities is therefore

$$
\phi_n^2\phi_m^2=\frac1{L^2}
\left[1-\cos2n\theta-\cos2m\theta+\cos2n\theta\cos2m\theta\right].
$$

Each single cosine integrates to zero over the film. The last product is half the sum of $\cos2(n-m)\theta$ and $\cos2(n+m)\theta$. It integrates to zero for $n\ne m$ and to $L/2$ for $n=m$. Hence

$$
I_{nm}=\frac1L\left(1+\frac{\delta_{nm}}2\right),\qquad
I_{11}=\frac3{2L},\quad I_{12}=\frac1L.
$$

**Final states.** The golden-rule rate from subband $n$ to subband $m$ is

$$
\frac1{\tau_{nm}}=\frac{2\pi}{\hbar}
\sum_{\mathbf k'}\frac{\gamma I_{nm}}A\,
\delta\!\left(E-E_m-\frac{\hbar^2k'^2}{2m}\right).
$$

In the mass factors $m$ is the electron mass; as an index it labels a subband. Replace the sum by $A\int d^2k'/(2\pi)^2$ and use the kinetic energy $\varepsilon=\hbar^2k'^2/(2m)$ as variable. Then $d^2k'=2\pi k'dk'=2\pi(m/\hbar^2)d\varepsilon$, so the number of final states per unit energy is $Am/(2\pi\hbar^2)$ if $E>E_m$ and zero otherwise. There is no factor of two for spin, because spin is conserved. Thus

$$
\frac1{\tau_{nm}}=\frac{2\pi}{\hbar}\frac{\gamma I_{nm}}A
\frac{Am}{2\pi\hbar^2}
=\frac{m\gamma}{\hbar^3}I_{nm}\qquad(E>E_m).
$$

**The jump.** For $E_1<E<E_2$ there is one final subband; for $E_2<E<E_3$ there are two:

$$
\frac1{\tau_<}=\frac{3m\gamma}{2\hbar^3L},\qquad
\frac1{\tau_>}=\frac{m\gamma}{\hbar^3L}\left(\frac32+1\right)
=\frac{5m\gamma}{2\hbar^3L}.
$$

The requested factor is

$$
\boxed{\frac{\tau_<}{\tau_>}=\frac{5/2}{3/2}=\frac53.}
$$

The second subband has to be accessible at energy $E$; it need not be populated. The result belongs to the golden rule with flat hard-wall modes and uniform white-noise disorder.

**Mobility.** Let a weak electric field $\boldsymbol{\mathcal E}$ act in the plane on electrons of charge $-e$. The change $\delta f_n$ of the occupation obeys, in the steady state,

$$
-e\,\boldsymbol{\mathcal E}\cdot\mathbf v\,\frac{\partial f_0}{\partial E}
=-\frac{\delta f_n(\mathbf k)}{\tau}
+\text{(scattering in)}.
$$

Scattering in averages $\delta f$ over all directions of the incoming electrons, because the matrix elements do not depend on angle. Try $\delta f=e\tau\,\boldsymbol{\mathcal E}\cdot\mathbf v\,\partial f_0/\partial E$. It is odd in $\mathbf v$, so that average vanishes and the trial form solves the equation. The transport time is the out-scattering time.

At zero temperature the current sums $v_x^2(-\partial f_0/\partial E)$ over states. In one subband the density of states with spin is $m/(\pi\hbar^2)$, and the angular average of $v_x^2$ at kinetic energy $\varepsilon$ is $\varepsilon/m$. The sum is therefore $(m/\pi\hbar^2)(\varepsilon_F/m)=n_s/m$, where $\varepsilon_F$ is the Fermi energy above the subband edge and $n_s$ the subband's density. This gives conductivity $n_se^2\tau/m$ and mobility $e\tau/m$.

Above threshold, electrons in the second subband have the overlap sum $I_{21}+I_{22}=5/(2L)$, the same as those in the first. One lifetime serves both, and the mobility falls to $3/5$ of its value below threshold.

## Comparison with the estimate

In units of $m\gamma/(\hbar^3L)$, scaling gave rates 1 and 2, while the solution gives $3/2$ and $5/2$. The added rate was right. The rate already present was too small, so the estimated factor 2 exceeds $5/3$ by 20% of the latter.

The missing half has a direct meaning. Write $\phi_1^2=1/L+u(z)$, where $u$ integrates to zero. Then

$$
I_{11}=\int_0^L\left(\frac1L+u\right)^2dz
=\frac1L+\int_0^Lu^2\,dz .
$$

An electron that stays in its subband meets disorder where its own density is large both before and after the event. With $u=-\cos(2\theta)/L$, this raises the overlap by $1/(2L)$. The density variation of the second mode, $-\cos(4\theta)/L$, is orthogonal to $u$, so the intersubband overlap equals that of two uniform densities.

**Many subbands.** With $N$ subbands open, any initial subband $n\le N$ has the rate

$$
\frac1\tau=\frac{m\gamma}{\hbar^3L}\sum_{m=1}^N
\left(1+\frac{\delta_{nm}}2\right)
=\frac{m\gamma}{\hbar^3L}\left(N+\frac12\right).
$$

Opening subband $N$ multiplies the rate by $(N+1/2)/(N-1/2)$, against $N/(N-1)$ from equal counting. Both tend to 1 for thick films.

The bulk limit checks the half. Let $E=\hbar^2K^2/(2m)$. The bulk density of states per spin and volume is $mK/(2\pi^2\hbar^2)$, so the bulk rate is

$$
\frac1{\tau_{\rm bulk}}=\frac{2\pi\gamma}{\hbar}
\frac{mK}{2\pi^2\hbar^2}=\frac{m\gamma K}{\pi\hbar^3}.
$$

Exactly $N$ film subbands are open for $N\pi/L<K<(N+1)\pi/L$. The mean of $K$ over this interval is $(N+1/2)\pi/L$, and inserting it gives the film rate. On every step the film rate thus equals the bulk rate averaged over $K$.

**Disorder at one height.** Suppose the same kind of disorder lies in a thin sheet at $z_0$. Then $I_{1m}$ is replaced by a quantity proportional to $\phi_1^2(z_0)\phi_m^2(z_0)$, and the factor becomes

$$
1+\frac{\sin^2(2\pi z_0/L)}{\sin^2(\pi z_0/L)}
=1+4\cos^2\frac{\pi z_0}{L}.
$$

It is 1 at the centre, where the second mode has a node, and tends to 5 towards a wall. Disorder spread evenly through the volume gives $5/3$; in general the factor depends on where the disorder lies.

## A 20 nm alloy film

In a random alloy with indium fraction $x$, let the potential of a cation site differ by $U$ between the two species. The site variance is $x(1-x)U^2$. For a function $f$ that is smooth over the site volume $\Omega$, $\int Vf\,d^3r$ becomes a sum of independent terms, with variance

$$
\Omega^2x(1-x)U^2\sum_i f_i^2
\simeq\Omega x(1-x)U^2\int f^2\,d^3r.
$$

White noise gives $\gamma\int f^2d^3r$, hence $\gamma=x(1-x)\Omega U^2$. A cubic cell of edge $a$ holds four cations, so $\Omega=a^3/4$.

Take rough typical values: $m=0.043\,m_e$, $a=0.587$ nm and $U=0.50$ eV. Then $\Omega=0.0506$ nm³ and

$$
\gamma=0.53\times0.47\times0.0506\times0.50^2
=0.00315\ \mathrm{eV^2\,nm^3}.
$$

The subband edges are $E_1=21.9$ meV and $E_2=4E_1=87.5$ meV, a gap of 65.6 meV. The mass enters through $\hbar^2/m=2L^2E_1/\pi^2=1.77$ eV nm². At zero temperature the second subband begins to fill at the density

$$
n_s=\frac{m}{\pi\hbar^2}(E_2-E_1)
=\frac{0.0656}{\pi\times1.77}\ \mathrm{nm^{-2}}
=1.18\times10^{12}\ \mathrm{cm^{-2}}.
$$

With $I_{11}=0.075$ nm$^{-1}$ and $I_{12}=0.050$ nm$^{-1}$,

$$
\frac{\hbar}{\tau_<}=\frac{0.00315\times0.075}{1.77}\ \mathrm{eV}
=0.133\ \mathrm{meV},\qquad
\frac{\hbar}{\tau_>}=0.222\ \mathrm{meV}.
$$

The lifetimes are 4.9 and 3.0 ps. The mobility limited by alloy disorder falls from $2.0\times10^5$ to $1.2\times10^5$ cm²/Vs.

The variance formula was tested on 300 random alloys, each with 54 planes of $16\times16$ sites. The mean squared matrix elements were 1.007 and 1.002 times the formula for 1–1 and 1–2 transitions, within the allowed 3%.

A second test followed waves through random disorder without using the golden rule. In units $\hbar=m=1$, with $L=\pi$ and $\gamma=0.05$, waves started in the first subband at energies 1.445 and 2.832, on either side of $E_2=2$. Over 24 disorder samples their intensities decayed at rates 0.0230 and 0.0403; the golden rule gives 0.0239 and 0.0398. The measured ratio, 1.76, lies 5% above $5/3$, inside the 12% allowed for sampling, finite time and higher orders. This supports the jump only to within that tolerance.

## What a real film changes

The model resembles a double-gated InGaAs channel between alumina layers, held at 4.2 K, only if charges in the oxide and at its interfaces scatter much less than the alloy does. Such charges are left out here. They scatter mainly through small angles. With static screening, one to a few times $10^{10}$ cm$^{-2}$ of charge at the interfaces already matches the alloy rate in the first subband, and larger densities bring the factor in the rate close to 1. The mobility behaves oppositely. Small-angle 1–1 events hardly relax momentum, whereas a 1–2 event at threshold removes all of it. Where such charges limit the mobility, at densities of order $10^{12}$ cm$^{-2}$ and above, it falls at the threshold by a factor of about 2 or more rather than $5/3$. The film's thickness is large for a strongly scaled transistor, and its temperature is far from ordinary use. The following corrections are taken one at a time, with the nominal thickness fixed; their combined effect was not calculated.

**Rounding.** Collisions spread the jump in the rate over energies of order $\hbar/\tau$. In the mobility, the thermal spread of the electrons adds a width of order $kT$. Here $\hbar/\tau_>$ is 0.3% of the gap and $kT=0.36$ meV, so the step is well separated from the first subband edge. At 300 K, $kT=26$ meV and the step is strongly smeared. Polar phonons also matter then: the weak-coupling bulk estimate for absorption by a slow electron, used here without derivation, is $2.2\times10^{12}$ s$^{-1}$, or 11 times the alloy rate below threshold. It sets only the scale here: a first-subband electron near $E_2$ has about 66 meV of kinetic energy, more than the phonon energy of 34 meV, so it is not slow and can also emit phonons. Adding the estimated rate equally on both sides would reduce the factor to about $(11.1+1.67)/(11.1+1)=1.06$, even before thermal smearing; phonon emission would bring it still closer to 1.

**Band bending.** With symmetric gates, the electrons' mutual repulsion raises the potential energy at the film centre. Represent this hump by $-v\cos2\theta$, with $v>0$. To first order it raises $E_1$ by $v/2$ and leaves $E_2$ unchanged. A mean-field calculation gives a gap of 57.6 meV; matching it requires $v\simeq16$ meV. This is an effective amplitude. The self-consistent potential contains $-v_1\cos2\theta-v_2\cos4\theta$ with $v_1\simeq20$ meV and $v_2\simeq4$ meV, and the second term raises $E_2$. The first-order change of the gap and the 1–3 matrix element both depend only on $v_1-v_2$. The smaller gap lowers the threshold density to $1.03\times10^{12}$ cm$^{-2}$.

The hump mixes $\phi_3$ into $\phi_1$. Since $\phi_1\phi_3=(\cos2\theta-\cos4\theta)/L$, the matrix element is $-v/2$ and the admixture is

$$
c=\frac{-v/2}{E_1-E_3}=\frac{v}{16E_1}\simeq0.046.
$$

Similarly, $\phi_4$ enters $\phi_2$ with amplitude $v/[2(E_4-E_2)]=v/(24E_1)=2c/3$. To first order $\phi_1^2$ gains $2c\phi_1\phi_3$, and $\phi_2^2$ gains $(4c/3)\phi_2\phi_4$. The required integrals are $\int\phi_1^3\phi_3dz=-1/(2L)$, $\int\phi_2^2\phi_1\phi_3dz=1/(2L)$ and $\int\phi_1^2\phi_2\phi_4dz=-1/(2L)$. Thus

$$
I_{11}=\frac{3/2-2c}{L},\qquad
I_{12}=\frac{1+c-2c/3}{L}=\frac{1+c/3}{L}.
$$

The factor becomes $1+(1+c/3)/(3/2-2c)\simeq1.72$, in agreement with the full mean-field value 1.720. With all the gate field on one side, the calculated factor is instead 1.58. The factor therefore depends on how the film is gated.

**Interfaces.** Displacing a wall by a small height $h$ produces a matrix element of magnitude $(\hbar^2/2m)|\phi_n'\phi_m'|h$ at that wall. Since $|\phi_n'|=\sqrt{2/L}\,n\pi/L$, this is proportional to $nm$: before differences in momentum transfer are counted, a 1–2 event is four times as strong as a 1–1 event. For two independent interfaces with assumed rms height 0.3 nm and correlation length 2 nm, roughness adds 0.005 meV to the 1–1 width and 0.023 meV to the 1–2 width. The factor rises to 1.80. This value depends strongly on the assumed roughness: it is 1.70 for a correlation length of 1 nm, 2.2 for 5 nm, and 2.0 for a height of 0.5 nm at 2 nm.

**Screening.** The static response of the first-subband electrons multiplies the 1–1 and 1–2 rates by 0.70 and 0.77. The factor becomes $1+(2/3)(0.765/0.702)=1.73$. This estimate omits exchange and the image charges in the gates. For the mobility the correction has the opposite sign: the 1–1 events that relax momentum are the large-angle ones, which are screened least, and the transport rate rises by only about 1.60.

**Barriers and band shape.** With a 2 eV barrier and barrier mass $0.25\,m_e$, the factor is 1.68, but the gap falls to 49 meV. The threshold density, proportional to the gap, falls by a quarter. A rough nonparabolicity of 1.2 eV$^{-1}$ lowers the gap to 58 meV and raises the density of states at $E_2$ by 19%. In the simplest one-band description, both subbands have the same enhanced density of states at a given energy, so it cancels in the factor. It does not cancel in the mobilities: the rate and the mass at the Fermi energy both rise by 19%, which lowers the alloy-limited values by 30%, to $1.4\times10^5$ and $0.85\times10^5$ cm²/Vs. The threshold density is then the same as for a parabolic band, because the second subband opens at the same in-plane wavevector of the first. Changes in the wavefunctions from band mixing are omitted.

At low temperature and for the parameters assumed above, these separate corrections place the factor in the first-subband scattering rate between 1.58 and 1.80; the upper end moves above 2 for rougher or longer-correlated interfaces. That spread is not an error bar for a device, since charged defects are left out, the corrections can combine and their parameters are rough. Nor need the mobility change by the inverse factor: with these corrections the two subbands can have different lifetimes, and scattering can depend on angle. The numerical output follows.

## Computed values

```
film thickness: 20.0 nm; mass: 0.043 m_e
indium fraction: 0.53; lattice constant: 0.587 nm
alloy potential: 0.50 eV; site volume: 0.05057 nm^3
disorder strength gamma: 0.003149 eV^2 nm^3
E1: 21.86 meV; E2: 87.45 meV
E2-E1: 65.59 meV
threshold density: 1.178e+12 cm^-2
Fermi wavevector: 0.2721 nm^-1
I11: 0.07500 nm^-1; I12: 0.05000 nm^-1
hbar/tau below: 0.1333 meV
hbar/tau above: 0.2221 meV
rate below: 2.0248e+11 s^-1
rate above: 3.3746e+11 s^-1
lifetimes below, above: 4.939, 2.963 ps
alloy mobility below: 2.0201e+05 cm2/Vs
alloy mobility above: 1.2121e+05 cm2/Vs
rate ratio from overlaps: 1.666667
random-alloy variance / formula, 1-1: 1.0074
random-alloy variance / formula, 1-2: 1.0020
small-q/large-q power, 1-1 and 1-2: 1.0067, 0.9948
wave test energies (hbar=m=1, L=pi): 1.445, 2.832
wave decay rates (same units): 0.02295, 0.04027
golden-rule rates (same units): 0.02387, 0.03979
rate ratio from wave propagation: 1.755
relative permittivity of film: 13.9
symmetric gates: ratio 1.720, gap 57.56 meV
one-sided gate: ratio 1.576, gap 64.69 meV
screening factors 1-1, 1-2: 0.702, 0.765
ratio with static screening: 1.726
roughness height, length: 0.3, 2.0 nm
roughness widths 1-1, 1-2: 0.0053, 0.0227 meV
ratio with roughness added: 1.805
barrier: 2.0 eV; barrier mass: 0.25 m_e
finite barrier: ratio 1.6754, gap 49.43 meV
nonparabolicity: 1.2 eV^-1; DOS factor at E2: 1.192
nonparabolic E2-E1: 58.49 meV
kT at 4.2 K, 300 K: 0.362, 25.85 meV
collision width above / gap: 0.00339
phonon energy: 34.0 meV; high-frequency permittivity: 11.6
phonon absorption estimate at 300 K: 2.243e+12 s^-1
phonon estimate / alloy rate below: 11.08
channel edge field, symmetric gates: 0.0767 MV/cm
oxide permittivity: 9.0; oxide field: 0.1184 MV/cm
```
